# Damped Pendulum Equation for the Magnetization Angle in Soft Thin Films: a numerical check

```python
# RESULT UNDER TEST
# A thin soft film with unit magnetization m, in-plane angle phi and m_z = p obeys
#   dm/dt = -gamma m x B_eff + alpha m x dm/dt          (Gilbert equation).
# For in-plane fields << Ms, alpha^2 << 1 and p^2 << 1 this reduces to
#   phi'' + alpha wM phi' + wM gamma (Bk sin phi cos phi - B cos phi) = 0,
#   p = -phi'/wM,   wM = gamma mu0 Ms.
# B: applied field along y; Bk: anisotropy field, easy axis x; b_dem = mu0 Ms.
# Fields are in tesla, times in ns, gamma in rad/(ns T) unless marked SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

mu0 = const.mu_0
Ms = 8.0e5            # A/m
g_factor = 2.1
alpha = 0.01
B = 5.0e-3            # T
Bk = 0.5e-3           # T
thick = 10e-9         # m
width = 100e-6        # m
mu_B = const.physical_constants["Bohr magneton"][0]
gamma_SI = g_factor * mu_B / const.hbar
gamma = gamma_SI * 1e-9
b_dem = mu0 * Ms
wM = gamma * b_dem
deg = 180 / np.pi


def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1],
                     a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


def llg_rate(m, By, damp, dem, ani):
    """Gilbert equation solved for dm/dt."""
    torque = cross(m, np.array([ani * m[0], By, -dem * m[2]]))
    return -gamma / (1 + damp**2) * (torque + damp * cross(m, torque))


def run_llg(times, field, damp, dem, ani, start=(1.0, 0.0, 0.0)):
    sol = solve_ivp(lambda t, m: llg_rate(m, field(t), damp, dem, ani),
                    (times[0], times[-1]), start, method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-11, max_step=0.02)
    assert sol.success
    return np.unwrap(np.arctan2(sol.y[1], sol.y[0])), sol.y


def run_pendulum(times, By, damp, dem, ani):
    w = gamma * dem

    def rate(t, y):
        slope = ani * np.sin(y[0]) * np.cos(y[0]) - By * np.cos(y[0])
        return [y[1], -damp * w * y[1] - w * gamma * slope]
    sol = solve_ivp(rate, (times[0], times[-1]), [0.0, 0.0],
                    method="DOP853", t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y


def energy(phi, p, By, dem, ani):
    """Energy density divided by Ms, in tesla."""
    return (0.5 * dem * p**2 - 0.5 * ani * (1 - p**2) * np.cos(phi)**2
            - By * np.sqrt(1 - p**2) * np.sin(phi))


# --- exact angular equations against the vector equation, random states
rng = np.random.default_rng(1)
for _ in range(20):
    phi, p = rng.uniform(-3, 3), rng.uniform(-0.8, 0.8)
    By, dem, ani, damp = rng.uniform(0.1, 1.0, 4)
    s = np.sqrt(1 - p**2)
    m = np.array([s * np.cos(phi), s * np.sin(phi), p])
    v = llg_rate(m, By, damp, dem, ani)
    b_eff = np.array([ani * m[0], By, -dem * m[2]])
    gilbert = v + gamma * cross(m, b_eff) - damp * cross(m, v)
    assert np.max(np.abs(gilbert)) < 1e-10 * gamma
    h = 1e-5
    u_phi = (energy(phi+h, p, By, dem, ani) - energy(phi-h, p, By, dem, ani)) / (2*h)
    u_p = (energy(phi, p+h, By, dem, ani) - energy(phi, p-h, By, dem, ani)) / (2*h)
    phidot = (m[0] * v[1] - m[1] * v[0]) / s**2
    # finite-difference error sets the tolerance
    assert abs(v[2] - gamma*u_phi - damp*s**2*phidot) < 1e-6 * gamma
    assert abs(phidot + gamma*u_p + damp*v[2]/s**2) < 1e-6 * gamma

# --- worked example: full equation and pendulum
times = np.linspace(0, 3, 15001)
phi_full, m_full = run_llg(times, lambda t: B, alpha, b_dem, Bk)
phi_pend, rate_pend = run_pendulum(times, B, alpha, b_dem, Bk)
max_diff = np.max(np.abs(phi_full - phi_pend))
assert max_diff < 0.05
i_full, i_pend = np.argmax(phi_full), np.argmax(phi_pend)
assert phi_full[i_full] * deg > 120      # inertia: passes well beyond 90 degrees
v_full = llg_rate(m_full, B, alpha, b_dem, Bk) if False else np.array(
    [llg_rate(m, B, alpha, b_dem, Bk) for m in m_full.T]).T
phidot_full = ((m_full[0]*v_full[1] - m_full[1]*v_full[0])
               / (m_full[0]**2 + m_full[1]**2))
slave_error = np.max(np.abs(m_full[2] + phidot_full/wM)) / np.max(np.abs(m_full[2]))
assert slave_error < 0.01

# --- energy lost by the full motion against pendulum friction
drop = (energy(phi_full[0], m_full[2][0], B, b_dem, Bk)
        - energy(phi_full[-1], m_full[2][-1], B, b_dem, Bk))
power = alpha / gamma * phidot_full**2
loss = np.sum(0.5 * (power[1:] + power[:-1]) * np.diff(times))
assert abs(loss / drop - 1) < 0.015

# --- error is proportional to field/Ms when alpha scales as its square root
errors = []
for eps in (0.008, 0.002):
    tt = np.linspace(0, 15 / (wM * np.sqrt(eps)), 3001)
    args = (0.14 * np.sqrt(eps), b_dem, 0.1 * eps * b_dem)
    full = run_llg(tt, lambda t: eps * b_dem, *args)[0]
    errors.append(np.max(np.abs(full - run_pendulum(tt, eps * b_dem, *args)[0])))
error_ratio = errors[0] / errors[1]
assert 3.5 < error_ratio < 4.5


# --- small ringing about phi = 90 degrees from a numerical Jacobian
def ring_eigenvalue(By, damp, dem, ani):
    h = 1e-5
    cols = []
    for dx, dz in ((h, 0.0), (0.0, h)):
        y = np.sqrt(1 - h**2)
        plus = llg_rate(np.array([dx, y, dz]), By, damp, dem, ani)
        minus = llg_rate(np.array([-dx, y, -dz]), By, damp, dem, ani)
        cols.append((plus - minus)[[0, 2]] / (2 * h))
    return np.linalg.eigvals(np.array(cols).T)


lam = ring_eigenvalue(B, alpha, b_dem, Bk)
f_full = np.max(lam.imag) / (2 * np.pi)
tau_full = -1 / lam[0].real
a_rate, b_rate = gamma * (B - Bk), gamma * (b_dem + B)
roots = np.roots([1 + alpha**2, alpha * (a_rate + b_rate), a_rate * b_rate])
assert abs(np.max(roots.imag) / np.max(lam.imag) - 1) < 1e-6
assert abs(roots[0].real / lam[0].real - 1) < 1e-5
f_pend = np.sqrt(wM * a_rate - (alpha * wM / 2)**2) / (2 * np.pi)
tau_pend = 2 / (alpha * wM)
assert abs(f_pend / f_full - 1) < 0.005
assert abs(tau_pend / tau_full - 1) < 0.015
alpha_c = 2 * np.sqrt(a_rate / wM)
assert np.max(np.abs(ring_eigenvalue(B, 0.97*alpha_c, b_dem, Bk).imag)) > 0
assert np.max(np.abs(ring_eigenvalue(B, 1.03*alpha_c, b_dem, Bk).imag)) == 0

# --- inertia does not depend on Ms: same energy curvature, Ms doubled
inertia = 1 / (mu0 * gamma_SI**2)
w_mech = np.sqrt(Ms * (B - Bk) / inertia) * 1e-9
for k in (1, 2):
    w_num = abs(ring_eigenvalue(B/k, alpha, k*b_dem, Bk/k)[0])
    assert abs(w_num / w_mech - 1) < 0.004

# --- undamped swing: turning angle, peak m_z and swing time
t0 = np.linspace(0, 0.5, 5001)
phi0, m0 = run_llg(t0, lambda t: B, 0.0, b_dem, Bk)
p_peak = np.sqrt((2 * B - Bk) / b_dem)


def swing_integrand(x):                 # phi = x^2 removes the end singularity
    sx = np.sin(x * x)
    return 2 * x / np.sqrt(2 * wM * gamma * (B * sx - 0.5 * Bk * sx**2))


t_swing = 2 * quad(swing_integrand, 0, np.sqrt(np.pi / 2))[0]
assert abs(np.max(phi0) * deg - 180) < 0.1
assert abs(np.max(np.abs(m0[2])) / p_peak - 1) < 0.005
assert abs(t0[np.argmax(phi0)] / t_swing - 1) < 0.006

# --- field pulse ended at the first maximum or at the next minimum
i_min = i_full + np.argmin(phi_full[i_full:i_full + 2500])
final_mx = []
for i_off in (i_full, i_min):
    tail = np.linspace(0, 15, 301)
    m_end = run_llg(tail, lambda t: 0.0, alpha, b_dem, Bk, m_full[:, i_off])[1]
    final_mx.append(m_end[0, -1])
assert final_mx[0] < -0.999 and final_mx[1] > 0.999

# --- sizes of neglected effects (rough typical material values)
Ks, A_ex, sigma, T_use, t_rise = 2e-4, 1.3e-11, 4e6, 300.0, 0.1
B_perp = 2 * Ks / (Ms * thick)
f_perp = np.max(ring_eigenvalue(B, alpha, b_dem - B_perp, Bk).imag) / (2*np.pi)
phi_rise = run_llg(times, lambda t: B * min(t / t_rise, 1.0), alpha, b_dem, Bk)[0]
i_rise = np.argmax(phi_rise)

c = thick / width                       # oblate spheroid with semi-axes 1, 1, c
N_in = c * quad(lambda q: 1 / (q*q + 1 - c*c)**2, c, np.inf)[0]
assert abs(N_in / (np.pi * c / 4) - 1) < 1e-3

x_edge = thick * b_dem / (2 * np.pi * B)    # edge charge seen as a line
strip = b_dem * quad(lambda z: x_edge / (2*np.pi*(x_edge**2 + (z*thick)**2)),
                     -0.5, 0.5)[0] * thick
assert abs(strip / B - 1) < 1e-3

n = 200                                 # H'' = 1 across film, H = 0 at faces
lap = (np.diag(-2.0*np.ones(n-1)) + np.diag(np.ones(n-2), 1)
       + np.diag(np.ones(n-2), -1)) * n**2
mean_H = np.sum(np.linalg.solve(lap, np.ones(n-1))) / n
assert abs(mean_H + 1/12) < 1e-4
alpha_eddy = gamma_SI * mu0**2 * Ms * sigma * thick**2 / 12

neu = (np.diag(2.0*np.ones(n)) - np.diag(np.ones(n-1), 1)
       - np.diag(np.ones(n-1), -1))     # free-surface exchange modes
neu[0, 0] = neu[-1, -1] = 1.0
k2 = np.linalg.eigvalsh(neu * n**2)[1]
assert abs(k2 / np.pi**2 - 1) < 1e-3
B_wave = 2 * A_ex / Ms * (np.pi / thick)**2

volume = np.pi / 4 * width**2 * thick
kT = const.k * T_use
noise = np.sqrt(kT / (Ms * (B - Bk) * volume))
x = np.linspace(-8, 8, 4001)
du = (energy(np.pi/2 + noise*x, 0.0, B, b_dem, Bk)
      - energy(np.pi/2, 0.0, B, b_dem, Bk))
weight = np.exp(-du * Ms * volume / kT)
assert abs(np.sum(weight * x**2) / np.sum(weight) - 1) < 1e-3

# --- output
print(f"Ms = {Ms/1e3:.0f} kA/m, g = {g_factor}, alpha = {alpha}")
print(f"B = {B*1e3:.1f} mT, Bk = {Bk*1e3:.1f} mT")
print(f"thickness = {thick*1e9:.0f} nm, width = {width*1e6:.0f} um")
print(f"gamma = {gamma_SI:.4e} rad/(s T)")
print(f"mu0 Ms = {b_dem*1e3:.1f} mT, wM = {wM:.1f} rad/ns")
print(f"field ratio B/(mu0 Ms) = {B/b_dem:.5f}")
print(f"inertia J = {inertia:.3e} J s^2/m^3")
print(f"friction alpha Ms/gamma = {alpha*Ms/gamma_SI:.3e} J s/m^3")
print("time (ns), angle pendulum (deg), angle full (deg):")
for t_show in (0.1, 0.2, 0.3, 0.5, 1.0, 2.0, 3.0):
    j = int(round(t_show / (times[1] - times[0])))
    print(f"  {t_show:.1f}  {phi_pend[j]*deg:7.2f}  {phi_full[j]*deg:7.2f}")
print(f"largest angle difference in 3 ns = {max_diff*deg:.2f} deg")
print(f"first maximum, pendulum: {phi_pend[i_pend]*deg:.1f} deg at {times[i_pend]:.3f} ns")
print(f"first maximum, full: {phi_full[i_full]*deg:.1f} deg at {times[i_full]:.3f} ns")
print(f"next minimum, full: {phi_full[i_min]*deg:.1f} deg at {times[i_min]:.3f} ns")
print(f"peak |m_z|, pendulum = {np.max(np.abs(rate_pend))/wM:.4f}")
print(f"peak |m_z|, full = {np.max(np.abs(m_full[2])):.4f}")
print(f"error of p = -phi'/wM, relative to peak = {slave_error*100:.2f} %")
print(f"undamped peak |m_z|: formula {p_peak:.4f}, full {np.max(np.abs(m0[2])):.4f}")
print(f"undamped swing time: integral {t_swing:.4f} ns, full {t0[np.argmax(phi0)]:.4f} ns")
print(f"ringing frequency: pendulum {f_pend:.4f} GHz, full {f_full:.4f} GHz")
print(f"amplitude decay time: pendulum {tau_pend:.4f} ns, full {tau_full:.4f} ns")
print(f"critical damping alpha_c (pendulum) = {alpha_c:.4f}")
print(f"friction loss / energy drop = {loss/drop:.4f}")
print(f"error ratio for field ratio 0.008 to 0.002 = {error_ratio:.2f}")
print(f"final m_x, pulse ended at maximum = {final_mx[0]:.4f}")
print(f"final m_x, pulse ended at minimum = {final_mx[1]:.4f}")
print("neglected effects, rough inputs:")
print(f"  Ks = {Ks*1e3:.1f} mJ/m^2, A = {A_ex*1e12:.0f} pJ/m")
print(f"  conductivity = {sigma/1e6:.0f} MS/m, T = {T_use:.0f} K")
print(f"  interface anisotropy field = {B_perp*1e3:.1f} mT")
print(f"  ringing frequency with it = {f_perp:.4f} GHz ({(f_perp/f_full-1)*100:.2f} %)")
print(f"  rise time {t_rise:.1f} ns: maximum {phi_rise[i_rise]*deg:.1f} deg at {times[i_rise]:.3f} ns")
print(f"  in-plane demagnetizing factor = {N_in:.2e}")
print(f"  edge field equals B at {x_edge*1e9:.0f} nm from edge")
print(f"  eddy-current damping = {alpha_eddy:.1e}")
print(f"  first thickness spin wave: exchange field {B_wave*1e3:.0f} mT")
print(f"  thermal rms angle = {noise*deg:.4f} deg")
print("all tests passed")
```

Output:

```
Ms = 800 kA/m, g = 2.1, alpha = 0.01
B = 5.0 mT, Bk = 0.5 mT
thickness = 10 nm, width = 100 um
gamma = 1.8468e+11 rad/(s T)
mu0 Ms = 1005.3 mT, wM = 185.7 rad/ns
field ratio B/(mu0 Ms) = 0.00497
inertia J = 2.333e-17 J s^2/m^3
friction alpha Ms/gamma = 4.332e-08 J s/m^3
time (ns), angle pendulum (deg), angle full (deg):
  0.1    44.60    44.71
  0.2   130.00   130.24
  0.3   156.12   156.03
  0.5    45.78    45.50
  1.0    68.49    67.96
  2.0    84.60    84.02
  3.0    88.84    88.44
largest angle difference in 3 ns = 0.86 deg
first maximum, pendulum: 157.9 deg at 0.280 ns
first maximum, full: 157.9 deg at 0.279 ns
next minimum, full: 37.6 deg at 0.546 ns
peak |m_z|, pendulum = 0.0863
peak |m_z|, full = 0.0861
error of p = -phi'/wM, relative to peak = 0.49 %
undamped peak |m_z|: formula 0.0972, full 0.0970
undamped swing time: integral 0.2865 ns, full 0.2862 ns
ringing frequency: pendulum 1.9714 GHz, full 1.9761 GHz
amplitude decay time: pendulum 1.0773 ns, full 1.0673 ns
critical damping alpha_c (pendulum) = 0.1338
friction loss / energy drop = 0.9994
error ratio for field ratio 0.008 to 0.002 = 4.00
final m_x, pulse ended at maximum = -1.0000
final m_x, pulse ended at minimum = 1.0000
neglected effects, rough inputs:
  Ks = 0.2 mJ/m^2, A = 13 pJ/m
  conductivity = 4 MS/m, T = 300 K
  interface anisotropy field = 50.0 mT
  ringing frequency with it = 1.9269 GHz (-2.49 %)
  rise time 0.1 ns: maximum 155.1 deg at 0.327 ns
  in-plane demagnetizing factor = 7.85e-05
  edge field equals B at 320 nm from edge
  eddy-current damping = 7.8e-06
  first thickness spin wave: exchange field 3208 mT
  thermal rms angle = 0.0069 deg
all tests passed
```
